# Strain amplification in a suspended germanium microbridge between wide pads: test program

```python
"""Strain amplification of a suspended germanium microbridge.

Result under test:
    g = bridge strain / prestrain = (1 + r) / (1 + r/s)
    r = total pad length / bridge length,  s = pad width / bridge width
Strains are measured from the stress-free film; the outer pad ends are fixed.
Independent roads: energy minimum of a discretized elastic chain, and
two-dimensional plane-stress finite elements with cubic elasticity.
Lengths in micrometres, elastic constants in GPa, temperatures in K.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Rough typical constants of germanium and silicon
C11, C12, C44 = 129.0, 48.0, 67.0
C111, C112, C123 = -710.0, -390.0, -20.0
alpha_ge, alpha_si = 5.9e-6, 2.6e-6

# Chosen device
prestrain = 0.0020
bridge_length, bridge_width = 10.0, 1.0
one_pad_length, pad_width = 40.0, 10.0
pad_length = 2 * one_pad_length
total_length = bridge_length + pad_length


def amplification(r, s):
    return (1 + r) / (1 + r / s)


def chain_strains(lengths, widths, stretch, free_expansion=(0, 0, 0), m=15):
    """Elastic strain in each cell of a chain at its energy minimum."""
    h = np.repeat(np.array(lengths, float) / m, m)
    w = np.repeat(np.array(widths, float), m)
    e = np.repeat(np.array(free_expansion, float), m)
    count = len(h)
    diff = np.zeros((count, count + 1))
    diff[np.arange(count), np.arange(count)] = -1
    diff[np.arange(count), np.arange(count) + 1] = 1
    k = w / h
    hessian = diff.T @ (k[:, None] * diff)
    load = diff.T @ (k * e * h)
    u = np.zeros(count + 1)
    u[-1] = stretch
    inner = slice(1, count)
    u[inner] = np.linalg.solve(hessian[inner, inner],
                               load[inner] - hessian[inner, -1] * stretch)
    return (diff @ u) / h - e


# ---- Chain tests: law, unequal pads, limits, inversion ----
rng = np.random.default_rng(4)
chain_error = 0.0
for _ in range(30):
    left, mid, right = rng.uniform(1, 50, 3)
    wb = rng.uniform(0.5, 3)
    wp = wb * rng.uniform(1.2, 30)
    strain = chain_strains([left, mid, right], [wp, wb, wp],
                           left + mid + right)
    r_case, s_case = (left + right) / mid, wp / wb
    g_chain = strain[22]
    chain_error = max(chain_error,
                      abs(g_chain / amplification(r_case, s_case) - 1))
    assert g_chain < min(s_case, 1 + r_case)
    assert strain[0] < 1 < g_chain
assert chain_error < 1e-8

r = pad_length / bridge_length
s = pad_width / bridge_width
g = amplification(r, s)
bridge_strain = g * prestrain
pad_strain = bridge_strain / s
device_lengths = [one_pad_length, bridge_length, one_pad_length]
device_widths = [pad_width, bridge_width, pad_width]
device = chain_strains(device_lengths, device_widths,
                       prestrain * total_length)
assert abs(device[22] / bridge_strain - 1) < 1e-9
assert abs(device[0] / pad_strain - 1) < 1e-9

long_pads = chain_strains([4e5, 10, 4e5], device_widths, 8e5 + 10)[22]
wide_pads = chain_strains(device_lengths, [1e5, 1, 1e5], total_length)[22]
assert abs(long_pads / s - 1) < 1e-3
assert abs(wide_pads / (1 + r) - 1) < 1e-3

target_g = 7.5
target_r = (target_g - 1) / (1 - target_g / s)
target_pads = target_r * bridge_length
check_g = chain_strains([target_pads / 2, bridge_length, target_pads / 2],
                        device_widths, target_pads + bridge_length)[22]
assert abs(check_g / target_g - 1) < 1e-8

# ---- Thermal shifts, formula against chain with free expansion ----
warming = 50.0
effective_length = bridge_length + pad_length / s
local_shift = -bridge_length * alpha_ge * warming / effective_length
chip_shift = -g * (alpha_ge - alpha_si) * warming
local_chain = chain_strains(device_lengths, device_widths,
                            prestrain * total_length,
                            (0, alpha_ge * warming, 0))[22]
chip_chain = chain_strains(device_lengths, device_widths,
                           (prestrain + alpha_si * warming) * total_length,
                           (alpha_ge * warming,) * 3)[22]
assert abs(local_chain - bridge_strain - local_shift) < 1e-10
assert abs(chip_chain - bridge_strain - chip_shift) < 1e-10

# ---- Uniaxial constants from the full cubic stiffness ----
young = C11 - 2 * C12**2 / (C11 + C12)
poisson = C12 / (C11 + C12)
normal_stiffness = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
response = np.linalg.solve(normal_stiffness, [1.0, 0.0, 0.0])
assert abs(1 / response[0] / young - 1) < 1e-12
assert abs(-response[1] / response[0] / poisson - 1) < 1e-12

# ---- Plane-stress finite elements on one quarter of the device ----
plane = np.array([[C11 - C12**2 / C11, C12 - C12**2 / C11, 0],
                  [C12 - C12**2 / C11, C11 - C12**2 / C11, 0],
                  [0, 0, C44]])
element = np.zeros((8, 8))
gauss = 0.5 + np.array([-0.5, 0.5]) / np.sqrt(3)
for a in gauss:
    for b in gauss:
        dx = np.array([-(1 - b), 1 - b, b, -b])
        dy = np.array([-(1 - a), -a, a, 1 - a])
        bmat = np.zeros((3, 8))
        bmat[0, 0::2] = dx
        bmat[1, 1::2] = dy
        bmat[2, 0::2] = dy
        bmat[2, 1::2] = dx
        element += 0.25 * bmat.T @ plane @ bmat


def solve_plate(segments, n, clamp_top=False):
    """Segments (length, half width) from the centre; n cells per micrometre.

    Unit prestrain: clamped points sit at displacement (x, y).
    """
    cells = np.concatenate([np.full(round(l * n), round(w * n))
                            for l, w in segments])
    ny = cells.max()
    i, j = np.nonzero(np.arange(ny)[None, :] < cells[:, None])
    first = i * (ny + 1) + j
    conn = np.stack([first, first + ny + 1, first + ny + 2, first + 1], 1)
    used, inverse = np.unique(conn.ravel(), return_inverse=True)
    conn = inverse.reshape(conn.shape)
    ix, iy = used // (ny + 1), used % (ny + 1)
    x, y = ix / n, iy / n
    dofs = np.stack([2 * conn, 2 * conn + 1], 2).reshape(len(conn), 8)
    rows = np.repeat(dofs, 8, axis=1).ravel()
    cols = np.tile(dofs, (1, 8)).ravel()
    vals = np.tile(element.ravel(), len(conn))
    size = 2 * len(used)
    stiff = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsr()
    u = np.zeros(size)
    fixed = np.zeros(size, bool)
    fixed[0::2] = ix == 0
    fixed[1::2] = iy == 0
    clamp = ix == len(cells)
    if clamp_top:
        clamp = clamp | (iy == ny)
    where = np.nonzero(clamp)[0]
    fixed[2 * where] = True
    fixed[2 * where + 1] = True
    u[2 * where] = x[where]
    u[2 * where + 1] = y[where]
    free = np.nonzero(~fixed)[0]
    free_rows = stiff[free]
    u[free] = spsolve(free_rows[:, free].tocsc(), -(free_rows @ u),
                      permc_spec="MMD_AT_PLUS_A")
    return ix, iy, u[0::2], u[1::2]


def section_strain(solution, n, x1, x2):
    """Width-averaged longitudinal strain between two sections."""
    ix, _, ux, _ = solution
    means = []
    for x in (x1, x2):
        v = ux[ix == round(x * n)]
        means.append((v.sum() - 0.5 * (v[0] + v[-1])) / (len(v) - 1))
    return (means[1] - means[0]) / (x2 - x1)


half_bridge = bridge_length / 2
base_segments = [(half_bridge, bridge_width / 2),
                 (one_pad_length, pad_width / 2)]
base = solve_plate(base_segments, 8)
g_base = section_strain(base, 8, 0, 1)
fine = solve_plate(base_segments, 12)
g_fine = section_strain(fine, 12, 0, 1)
assert abs(g_fine / g_base - 1) < 0.01
assert 0.8 < g_fine / g < 1.0

# Force continuity and free transverse contraction in the 2D solution
pad_centre = half_bridge + one_pad_length / 2
g_pad = section_strain(fine, 12, pad_centre - 1, pad_centre + 1)
force_ratio = g_fine / g_pad
assert abs(force_ratio / s - 1) < 0.02
edge = (fine[0] == 0) & (fine[1] == 6)
contraction = -fine[3][edge][0] / (bridge_width / 2) / g_fine
assert abs(contraction / poisson - 1) < 0.01

# The error acts as a fixed extra bridge length when lengths are doubled
double = solve_plate([(2 * l, w) for l, w in base_segments], 8)
g_double = section_strain(double, 8, 0, 1)
extra_base = total_length / g_base - effective_length
extra_double = 2 * total_length / g_double - 2 * effective_length
assert extra_base > 0
assert abs(extra_double / extra_base - 1) < 0.05

# Pads as wide as they are long
square_width = 40.0
square = solve_plate([(half_bridge, bridge_width / 2),
                      (one_pad_length, square_width / 2)], 6)
g_square = section_strain(square, 6, 0, 1)
g_square_law = amplification(r, square_width / bridge_width)
extra_square = (total_length / g_square - bridge_length
                - pad_length * bridge_width / square_width)
assert extra_square > extra_base

# Undercut of the anchoring film: released rim, clamped at its outer edges
undercut, rim_width = 5.0, 30.0
rim = solve_plate(base_segments + [(undercut, rim_width / 2)], 8, True)
g_rim = section_strain(rim, 8, 0, 1)
assert 1.0 < g_rim / g_base < 1.25


# ---- Nonlinear elasticity from second- and third-order constants ----
def nominal_stress(strain):
    """Force per stress-free area of a <100> bar with free sides."""
    e = strain + 0.5 * strain**2

    def side_stress(q):
        return (2 * C11 * q + 2 * C12 * (e + q) + C111 * q**2
                + C112 * (e**2 + 2 * q * e + 3 * q**2) + 2 * C123 * e * q)
    q = brentq(side_stress, -0.6 * e, 0.0, xtol=1e-15)
    axial = (C11 * e + 2 * C12 * q + 0.5 * C111 * e**2
             + C112 * (2 * e * q + q**2) + C123 * q**2)
    return (1 + strain) * axial


assert abs(nominal_stress(1e-5) / 1e-5 / young - 1) < 1e-3


def force_mismatch(eb):
    ep = (total_length * prestrain - bridge_length * eb) / pad_length
    return bridge_width * nominal_stress(eb) - pad_width * nominal_stress(ep)


nonlinear_strain = brentq(force_mismatch, 0.002, 0.017, xtol=1e-14)
nonlinear_change = nonlinear_strain / bridge_strain - 1
assert abs(nonlinear_change) < 0.05

# ---- Displacements of the junctions ----
pad_shortening = one_pad_length * (prestrain - pad_strain) * 1e3
bridge_gain = bridge_length * (bridge_strain - prestrain) * 1e3
u_junction = np.sum(device[:15]) * one_pad_length / 15
moved = (prestrain * one_pad_length - u_junction) * 1e3
assert abs(moved - pad_shortening) < 1e-6
assert abs(2 * moved - bridge_gain) < 1e-6

print(f"Prestrain: {100*prestrain:.2f} %")
print(f"Bridge length, width: {bridge_length:.0f}, {bridge_width:.0f} um")
print(f"Each pad length, width: {one_pad_length:.0f}, {pad_width:.0f} um")
print(f"Total pad length, total length: {pad_length:.0f}, "
      f"{total_length:.0f} um")
print(f"Length ratio r, width ratio s: {r:.1f}, {s:.1f}")
print(f"Effective length L_b + L_p/s: {effective_length:.1f} um")
print(f"Amplification g (bar model): {g:.3f}")
print(f"Bridge strain, pad strain: {100*bridge_strain:.3f}, "
      f"{100*pad_strain:.3f} %")
print(f"Limits of g, long pads and very wide pads: {s:.1f}, {1+r:.1f}")
print(f"Each pad shortens by: {pad_shortening:.1f} nm")
print(f"Bridge lengthens on release by: {bridge_gain:.1f} nm")
print(f"Largest relative error, law against chain: {chain_error:.1e}")
print(f"C11, C12, C44 (rough): {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Young modulus <100>: {young:.1f} GPa; Poisson ratio: {poisson:.3f}")
print(f"Bridge stress: {young*bridge_strain:.2f} GPa")
print(f"Total pad length for g = {target_g:.1f}: {target_pads:.0f} um "
      f"(r = {target_r:.1f})")
print(f"2D g, 8 and 12 cells per um: {g_base:.3f}, {g_fine:.3f}")
print(f"2D bridge strain: {100*g_fine*prestrain:.3f} %")
print(f"2D g relative to bar model: {100*(g_fine/g-1):+.1f} %")
print(f"2D bridge/pad strain ratio: {force_ratio:.3f}")
print(f"2D contraction ratio in bridge: {contraction:.3f}")
print(f"Extra bridge length, device: {extra_base:.2f} um")
print(f"Extra bridge length, all lengths doubled: {extra_double:.2f} um")
print(f"2D g, all lengths doubled: {g_double:.3f} "
      f"({100*(g_double/g-1):+.1f} % from bar model)")
print(f"Pads {square_width:.0f} um wide: bar g {g_square_law:.3f}, "
      f"2D g {g_square:.3f} ({100*(g_square/g_square_law-1):+.1f} %)")
print(f"Extra bridge length, those pads: {extra_square:.2f} um")
print(f"Anchor undercut, rim width: {undercut:.0f}, {rim_width:.0f} um")
print(f"2D g with undercut: {g_rim:.3f} "
      f"({100*(g_rim/g_base-1):+.1f} % from rigid anchors)")
print(f"C111, C112, C123 (rough): {C111:.0f}, {C112:.0f}, {C123:.0f} GPa")
print(f"Nonlinear change of bridge strain: {100*nonlinear_change:+.2f} %")
print(f"Expansion Ge, Si (rough): {alpha_ge*1e6:.1f}, "
      f"{alpha_si*1e6:.1f} 1e-6/K")
print(f"Warming considered: {warming:.0f} K")
print(f"Strain shift, bridge alone warmed: {100*local_shift:+.4f} % strain")
print(f"Strain shift, whole chip warmed: {100*chip_shift:+.4f} % strain")
print("ALL CHECKS PASSED")
```

It prints:

```
Prestrain: 0.20 %
Bridge length, width: 10, 1 um
Each pad length, width: 40, 10 um
Total pad length, total length: 80, 90 um
Length ratio r, width ratio s: 8.0, 10.0
Effective length L_b + L_p/s: 18.0 um
Amplification g (bar model): 5.000
Bridge strain, pad strain: 1.000, 0.100 %
Limits of g, long pads and very wide pads: 10.0, 9.0
Each pad shortens by: 40.0 nm
Bridge lengthens on release by: 80.0 nm
Largest relative error, law against chain: 4.7e-15
C11, C12, C44 (rough): 129, 48, 67 GPa
Young modulus <100>: 103.0 GPa; Poisson ratio: 0.271
Bridge stress: 1.03 GPa
Total pad length for g = 7.5: 260 um (r = 26.0)
2D g, 8 and 12 cells per um: 4.550, 4.545
2D bridge strain: 0.909 %
2D g relative to bar model: -9.1 %
2D bridge/pad strain ratio: 10.004
2D contraction ratio in bridge: 0.271
Extra bridge length, device: 1.78 um
Extra bridge length, all lengths doubled: 1.79 um
2D g, all lengths doubled: 4.763 (-4.7 % from bar model)
Pads 40 um wide: bar g 7.500, 2D g 6.114 (-18.5 %)
Extra bridge length, those pads: 2.72 um
Anchor undercut, rim width: 5, 30 um
2D g with undercut: 5.006 (+10.0 % from rigid anchors)
C111, C112, C123 (rough): -710, -390, -20 GPa
Nonlinear change of bridge strain: -0.22 %
Expansion Ge, Si (rough): 5.9, 2.6 1e-6/K
Warming considered: 50 K
Strain shift, bridge alone warmed: -0.0164 % strain
Strain shift, whole chip warmed: -0.0825 % strain
ALL CHECKS PASSED
```
